# Negative effective $U$ from Jahn–Teller relaxation of a defect

## Problem

A defect has one localised orbital that holds $n$ electrons, with $n\in\{0,1,2\}$, and couples to one nuclear coordinate $Q$. At fixed $Q$ its energy is

$$E(n,Q)=n\varepsilon+U\delta_{n,2}-nVQ+\frac{K}{2}Q^2 . \tag{1}$$

Here $\varepsilon$ is the orbital energy at $Q=0$, $U\ge0$ is the repulsion of two electrons of opposite spin, and $K>0$ is the force constant. The direction of $Q$ is chosen so that $V>0$. For a Jahn–Teller centre, $Q$ splits an orbital doublet into $\varepsilon\mp VQ$, and the model retains the branch $\varepsilon-VQ$. For an interstitial atom, $Q$ is its displacement from the equilibrium position of the empty state.

The defect exchanges electrons with a reservoir of chemical potential $\mu$, measured from the same zero as $\varepsilon$. The occupancy level $\varepsilon_1$ is the value of $\mu$ at which the relaxed states $n=0$ and $n=1$ are equally stable at zero temperature. The level $\varepsilon_2$ is defined likewise for $n=1$ and $n=2$. Define

$$U_{\rm eff}=\varepsilon_2-\varepsilon_1,\qquad E_{\rm JT}=\frac{1}{2}\,\frac{V^2}{K}.$$

**(a)** By minimising the Born–Oppenheimer surfaces, find the levels and $U_{\rm eff}$. Show that for $U_{\rm eff}<0$ the charge changes by two at a single value of $\mu$.

**(b)** Obtain the same results from the partition function, with $Q$ treated quantum mechanically.

**(c)** State what each route assumes.

**(d)** Evaluate the results for a model of interstitial hydrogen in silicon.

## Solution (a): minimising the energy surfaces

**Step 1. Relaxed energies.** For each $n$, equation (1) is a potential energy surface for the nuclei. The force $-\partial E/\partial Q=nV-KQ$ vanishes at $Q_n=nV/K$, which is the minimum because $K>0$. Completing the square gives

$$E(n,Q)=E_n+\frac{K}{2}(Q-Q_n)^2,\qquad E_n=n\varepsilon+U\delta_{n,2}-n^2E_{\rm JT}. \tag{2}$$

At the minimum the coupling term is $-2n^2E_{\rm JT}$ and the elastic term is $+n^2E_{\rm JT}$. The net lowering is quadratic in $n$ because both the driving force and the displacement are proportional to $n$. The three relaxed energies are

$$E_0=0,\qquad E_1=\varepsilon-E_{\rm JT},\qquad E_2=2\varepsilon+U-4E_{\rm JT}.$$

**Step 2. Occupancy levels.** At zero temperature the stable state has the lowest grand potential $\Omega_n=E_n-n\mu$. The conditions $\Omega_1=\Omega_0$ and $\Omega_2=\Omega_1$ give

$$\varepsilon_1=E_1-E_0=\varepsilon-E_{\rm JT},\qquad \varepsilon_2=E_2-E_1=\varepsilon+U-3E_{\rm JT}. \tag{3}$$

Their difference is

$$\boxed{U_{\rm eff}=E_2+E_0-2E_1=U-2E_{\rm JT}} \tag{4}$$

This is also the energy change when two singly occupied defects turn into one empty and one doubly occupied defect. It is negative when $V^2>KU$.

**Step 3. Origin of the term $-2E_{\rm JT}$.** Adding the first electron at $Q=0$ costs $\varepsilon$, and relaxation to $Q_1$ returns $E_{\rm JT}$. Adding the second at fixed $Q_1$ costs $\varepsilon+U-VQ_1$, and relaxation to $Q_2$ returns $\tfrac{K}{2}(Q_2-Q_1)^2=E_{\rm JT}$. The two relaxation energies cancel in $\varepsilon_2-\varepsilon_1$. The attraction that remains is $-VQ_1=-2E_{\rm JT}$, the energy that the second electron gains from the distortion made by the first.

**Step 4. The stable charge state.** Since $\Omega_1-\Omega_0=\varepsilon_1-\mu$ and $\Omega_2-\Omega_1=\varepsilon_2-\mu$, the state $n=1$ lies below both others when $\varepsilon_1<\mu<\varepsilon_2$. For $U_{\rm eff}>0$ this interval has width $U_{\rm eff}$, and the defect fills one electron at a time.

For every $\mu$,

$$\Omega_1-\tfrac12(\Omega_0+\Omega_2)=-\tfrac12U_{\rm eff}. \tag{5}$$

If $U_{\rm eff}<0$, then $\Omega_1$ lies above the mean of $\Omega_0$ and $\Omega_2$, and hence above the lower of the two. The ground state is then decided by the sign of $\Omega_2-\Omega_0=E_2-2\mu$, which changes at

$$\boxed{\mu^*=\frac{E_2-E_0}{2}=\frac{\varepsilon_1+\varepsilon_2}{2}=\varepsilon+\frac U2-2E_{\rm JT}} \tag{6}$$

The defect is empty for $\mu<\mu^*$ and doubly occupied for $\mu>\mu^*$, so its charge changes by two units at $\mu^*$.

## Solution (b): tracing out the quantum vibration

This route sums the perturbation series in $V$ about the undistorted defect and uses no result of part (a).

**Step 1. Hamiltonian.** Give the coordinate a mass $M$ and a momentum $\hat P$. With $\hat n=\hat n_\uparrow+\hat n_\downarrow$,

$$\hat H=\varepsilon\hat n+U\hat n_\uparrow\hat n_\downarrow-V\hat n\hat Q+\hat H_0,\qquad \hat H_0=\frac{1}{2}\,\frac{\hat P^2}{M}+\frac{K}{2}\hat Q^2 .$$

Put $\omega=\sqrt{K/M}$, $w=\hbar\omega$ and $\beta=1/(k_BT)$. The operator $\hat n_\uparrow\hat n_\downarrow$ has the value $\delta_{n,2}$, and $\hat n$ commutes with $\hat H$. The grand partition function therefore splits into sectors of fixed $n$, with spin degeneracies $d_0=1$, $d_1=2$, $d_2=1$:

$$\Xi=\sum_{n=0}^{2}d_n\,e^{-\beta(n\varepsilon+U\delta_{n,2}-n\mu)}\,z_n,\qquad z_n=\operatorname{Tr}e^{-\beta(\hat H_0-nV\hat Q)}. \tag{7}$$

The trace runs over the oscillator states, and $z_0=1/[2\sinh(\beta w/2)]$.

**Step 2. Expansion in the coupling.** Let $\hat Q(\tau)=e^{\tau\hat H_0}\hat Qe^{-\tau\hat H_0}$, where $\tau$ has the dimension of inverse energy. The Dyson series is

$$\frac{z_n}{z_0}=\sum_{m=0}^{\infty}\frac{(nV)^m}{m!}\int_0^\beta\! d\tau_1\cdots\int_0^\beta\! d\tau_m\,\big\langle\mathcal T\,\hat Q(\tau_1)\cdots\hat Q(\tau_m)\big\rangle_0 .$$

Here $\mathcal T$ places larger $\tau$ to the left, and the average is the thermal one for $\hat H_0$.

Because $\hat H_0$ is quadratic, Wick's theorem applies. Odd orders vanish. Order $m=2p$ is a sum over $(2p-1)!!$ pairings, each of which integrates to $J^p$, with

$$J=\int_0^\beta\! d\tau\int_0^\beta\! d\tau'\,D(\tau-\tau'),\qquad D(\tau-\tau')=\big\langle\mathcal T\,\hat Q(\tau)\hat Q(\tau')\big\rangle_0 .$$

Since $(2p-1)!!/(2p)!=1/(2^p\,p!)$, the series converges for every $V$ and sums to

$$\frac{z_n}{z_0}=\sum_{p=0}^\infty\frac1{p!}\left(\frac{n^2V^2J}{2}\right)^p=\exp\left(\frac{n^2V^2J}{2}\right). \tag{8}$$

**Step 3. The pair integral.** In ladder operators, $\hat Q=\sqrt{\tfrac{1}{2}\,w/K}\,(a+a^\dagger)$, with $a(\tau)=ae^{-w\tau}$ and $a^\dagger(\tau)=a^\dagger e^{w\tau}$. With the Bose number $N=\langle a^\dagger a\rangle_0=1/(e^{\beta w}-1)$,

$$D(\tau)=\frac{1}{2}\,\frac{w}{K}\left[(N+1)e^{-w|\tau|}+Ne^{w|\tau|}\right].$$

The identity $(N+1)e^{-\beta w}=N$ gives $D(\beta-\tau)=D(\tau)$ for $0\le\tau\le\beta$. Hence

$$J=2\int_0^\beta(\beta-\tau)D(\tau)\,d\tau=\beta\int_0^\beta D(\tau)\,d\tau .$$

The remaining integral is

$$\int_0^\beta D(\tau)\,d\tau=\frac{1}{2}\,\frac{1}{K}\left[(N+1)(1-e^{-\beta w})+N(e^{\beta w}-1)\right]=\frac1K,$$

because each term in the bracket equals 1. Thus $J=\beta/K$, and (8) becomes $z_n=z_0\,e^{\beta n^2E_{\rm JT}}$. Inserting this in (7) gives

$$\Xi=z_0\sum_{n=0}^2d_n\,e^{-\beta(F_n-n\mu)},\qquad F_n=n\varepsilon+U\delta_{n,2}-n^2E_{\rm JT}. \tag{9}$$

The coupling lowers the free energy of sector $n$ by $n^2E_{\rm JT}$ at every temperature and for every mass.

**Step 4. Levels from the probabilities.** The probability $P_n$ of occupancy $n$ is the corresponding term of (9) divided by $\Xi$. Therefore

$$P_1=P_0\quad\text{at}\quad\mu=\varepsilon-E_{\rm JT}-k_BT\ln2,$$

$$P_2=P_1\quad\text{at}\quad\mu=\varepsilon+U-3E_{\rm JT}+k_BT\ln2 .$$

As $T\to0$ these become the levels (3), and their difference becomes $U_{\rm eff}=U-2E_{\rm JT}$, as in (4). The condition $P_2=P_0$ gives $\mu^*=F_2/2=\varepsilon+U/2-2E_{\rm JT}$ at every temperature, as in (6).

**Step 5. The double step.** Put $x=\beta(\mu-\mu^*)$ and $\gamma=e^{\beta U_{\rm eff}/2}$. Since $F_1=\mu^*-U_{\rm eff}/2$, the probabilities stand in the ratio $P_0:P_1:P_2=e^{-x}:2\gamma:e^{x}$. It follows that

$$\langle n\rangle=1+\frac{\sinh x}{\gamma+\cosh x},\qquad P_1=\frac{\gamma}{\gamma+\cosh x}\le\frac{\gamma}{1+\gamma}. \tag{10}$$

At $\mu^*$ the mean occupancy is 1, $P_1$ takes its maximum, and the slope is $d\langle n\rangle/d\mu=\beta/(1+\gamma)$.

For $U_{\rm eff}<0$, $\gamma$ tends to zero as $T\to0$, so $P_1$ vanishes uniformly in $\mu$. In the same limit $x\to-\infty$ for $\mu<\mu^*$ and $x\to+\infty$ for $\mu>\mu^*$. The mean occupancy then jumps from $\langle n\rangle=0$ to $\langle n\rangle=2$ at $\mu^*$.

## Solution (c): what each route assumes

**Both routes** use the following premises.

- There is one orbital and one harmonic coordinate, and $\varepsilon$, $U$, $V$ and $K$ are independent of $n$ and $Q$.
- Defects do not interact with one another.
- Charge and distortion both reach equilibrium, and the reservoir fixes $\mu$ without altering the defect's energies.

Neither route uses a symmetry property of $Q$, so both cover the Jahn–Teller branch and the displaced interstitial.

**Route (a)** treats $Q$ as a classical parameter, omits the nuclear kinetic energy and takes $T=0$. It needs neither the mass nor the degeneracies. Its Step 4 holds for any three relaxed energies with $E_2+E_0-2E_1<0$, whatever the shape of the surfaces.

**Route (b)** allows any finite mass and any $T>0$, and it has three further requirements.

- The electronic states do not depend on $Q$. Their derivative couplings are then zero, so the nuclear kinetic energy causes no non-adiabatic mixing.
- Wick's theorem and the sum (8) need a quadratic $\hat H_0$ and a coupling linear in $\hat Q$.
- The degeneracies are $d_0=d_2=1$ and $d_1=2$. For general $d_n$, the condition $P_2=P_0$ is met at $\mu^*-\tfrac12k_BT\ln(d_2/d_0)$.

**The routes agree** because the vibrational factor $z_0$ is common to all sectors and cancels from $P_n$. If the force constant is instead $K_n$, with $\omega_n=\sqrt{K_n/M}$, both routes give the lowering $\tfrac{1}{2}(nV)^2/K_n$. Route (b) then adds $k_BT\ln[2\sinh(\beta\hbar\omega_n/2)]$ to each sector, which tends to $\hbar\omega_n/2$ as $T\to0$. Its $U_{\rm eff}$ differs from that of route (a) by $\tfrac12\hbar(\omega_0-2\omega_1+\omega_2)$, which is zero for a common $K$.

## Solution (d): a model of interstitial hydrogen in silicon

Identify $n=0,1,2$ with H$^+$, H$^0$ and H$^-$, so that $\varepsilon_1$ is the donor level and $\varepsilon_2$ the acceptor level. Measure energies from the valence band maximum. At 300 K the band gap of silicon is 1.12 eV (compiled value, Wing 2021).

Take the assumed parameters $\varepsilon$ = 1.0 eV, $U$ = 0.2 eV, $V$ = 1.0 eV/Å and $K$ = 2.0 eV/Å$^2$. Assume also that the mode carries the mass of the hydrogen atom, $M$ = 1.008 amu. The results below belong to this model and are not properties of the real defect.

The relaxation energy is $E_{\rm JT}$ = 0.250 eV, and equation (2) gives:

| State | $Q_n$ (Å) | $n^2E_{\rm JT}$ (eV) | $E_n$ (eV) |
|---|---|---|---|
| H$^+$ | 0 | 0 | 0 |
| H$^0$ | 0.500 | 0.250 | 0.750 |
| H$^-$ | 1 | 1 | 1.20 |

The coupling exceeds the threshold $\sqrt{KU}$ = 0.632 eV/Å, and $U_{\rm eff}$ = −0.300 eV. The donor level $\varepsilon_1$ = 0.750 eV lies above the acceptor level $\varepsilon_2$ = 0.450 eV, and both lie inside the gap. The ground state changes directly from H$^+$ to H$^-$ at $\mu^*$ = 0.600 eV.

The vibrational quantum, $\hbar\omega$ = 91.1 meV, exceeds $k_BT$ = 25.9 meV at 300 K. By (9) it enters neither the levels nor the probabilities. At this temperature the slope of the occupancy at $\mu^*$ is 38.6 eV$^{-1}$, and by the bound on $P_1$ the neutral fraction is at most 0.301 per cent for any position of $\mu$.